# Corner Formation and Roughness Loss in Isotropic Atomic Layer Etching: a numerical check

```python
# Isotropic atomic layer etching of a solid below h(x) = A cos(k x).
# Result under test: the peak-to-valley height P stays 2A until the recession
# d reaches R = 1/(A k^2); then the peaks are corners and P falls strictly.
# Symbols: a = A k (largest initial slope), theta = k * (starting position of
# the ray that ends at the corner), g = depth removed per cycle.
# Dimensionless tests use k = 1, so lengths are in units of 1/k.
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

pi = np.pi


def eroded(x, a, d, n=200001):
    """Surface height from the definition: a disc of radius d must fit inside.
    Offsets beyond one period cannot win, as a nearer equal height exists."""
    w = min(d, 2 * pi)
    u = np.linspace(-w, w, n)
    return np.min(a * np.cos(x + u) - np.sqrt(np.maximum(d * d - u * u, 0)))


def height_direct(a, d):
    return eroded(0.0, a, d) - eroded(pi, a, d)


def corner_theta(a, d):
    if d <= 1 / a:
        return 0.0
    def excess(t):
        return t * np.sqrt(1 + 1 / (a * np.sin(t))**2) - d
    return brentq(excess, 1e-9, pi - 1e-10, xtol=1e-14)


def height_formula(a, d):
    t = corner_theta(a, d)
    s = np.sin(t)
    return a * (1 + np.cos(t)) + a * t * s / (1 + np.sqrt(1 + (a * s)**2))


def ray_profile(s, a, d):
    slope = -a * np.sin(s)
    root = np.sqrt(1 + slope**2)
    return s + d * slope / root, a * np.cos(s) - d / root


# --- constant height, onset and decrease, for gentle and steep surfaces
worst = 0.0
for a in (0.1, 0.6, 2.0, 5.0):
    R = 1 / a
    for f in (0.3, 0.7, 0.99):
        assert abs(height_direct(a, f * R) - 2 * a) < 1e-8
    previous = 2 * a
    for f in (1.1, 1.5, 2.5, 5.0):
        P = height_direct(a, f * R)
        assert P < previous
        previous = P
        worst = max(worst, abs(P - height_formula(a, f * R)))
    s = np.linspace(-pi, pi, 20001)
    before = np.diff(ray_profile(s, a, 0.999 * R)[0])
    after = np.diff(ray_profile(s, a, 1.001 * R)[0])
    assert before.min() > 0 and after.min() < 0
    assert abs(s[np.argmin(after)]) < 0.01      # rays cross first at the peak
assert worst < 1e-6

# --- example inputs (rough typical values for an amorphous TiO2 film)
A, wavelength, g, T = 2.0, 20.0, 0.06, 443.0    # nm, nm, nm per cycle, K
k = 2 * pi / wavelength
a = A * k
R = 1 / a

# --- radii of curvature before onset: R - d at the peak, R + d in the valley
d, e = 0.5 * R, 0.01
for x0, radius in ((0.0, -(R - d)), (pi, R + d)):
    second = (eroded(x0 + e, a, d) - 2 * eroded(x0, a, d)
              + eroded(x0 - e, a, d)) / e**2
    assert abs(second * radius - 1) < 0.01

# --- shape at onset: four-thirds power, continuous slope
def drop(x):
    return eroded(0.0, a, R) - eroded(x, a, R)


law = a / 8 * (1 + 3 * a**2) * (6e-4 / (1 + 3 * a**2))**(4 / 3)
assert abs(drop(1e-4) / law - 1) < 0.02
exponent = np.log(drop(8e-4) / drop(1e-4)) / np.log(8)
assert abs(exponent - 4 / 3) < 0.02

# --- corner slope and rate of decrease after onset
def side_slope(d, x=1e-3):
    return (eroded(0.0, a, d) - eroded(x, a, d)) / x


d = 1.5 * R
slope = a * np.sin(corner_theta(a, d))
assert abs(side_slope(d) / slope - 1) < 0.01
rate = (height_direct(a, d + 1e-3) - height_direct(a, d - 1e-3)) / 2e-3
assert abs(rate / (1 - np.sqrt(1 + slope**2)) - 1) < 0.01
d_sharp = pi / 2 * np.sqrt(1 + 1 / a**2)
assert abs(side_slope(d_sharp) / a - 1) < 0.01
assert side_slope(d_sharp) > max(side_slope(0.7 * d_sharp),
                                 side_slope(1.4 * d_sharp))

# --- first loss of height just after onset, and the late law
step = 0.002 * R
loss = 2 * a - height_direct(a, R + step)
assert abs(loss / (1.5 * a**3 * step**2 / (1 + 3 * a**2)) - 1) < 0.03
for amp in (a, 2.0):
    assert abs(height_direct(amp, 200.0) / (pi**2 / 400) - 1) < 0.02

# --- rms roughness of gentle slopes falls before onset
small = 0.02
xs = np.linspace(0, pi, 201)
for tau in (0.5, 1.0):
    z = np.array([eroded(x, small, tau / small, 20001) for x in xs])
    mean = np.trapezoid(z, xs) / pi if hasattr(np, "trapezoid") \
        else np.trapz(z, xs) / pi
    sq = (z - mean)**2
    var = np.sum((sq[1:] + sq[:-1]) / 2 * np.diff(xs)) / pi
    assert abs(var / (small**2 / 2 * (1 - 3 * tau**2 / 16)) - 1) < 0.005

# --- actual cycles, one erosion of depth g at a time, in nm
n, cycles = 20000, 400
dx = wavelength / n
m = int(g / dx + 1e-6)
cap = np.sqrt(np.maximum(g**2 - (np.arange(-m, m + 1) * dx)**2, 0))
h = A * np.cos(k * dx * np.arange(n))
sim_P, sim_rms, sim_peak = [np.ptp(h)], [h.std()], [h.max()]
buffer = np.empty(n)
for _ in range(cycles):
    padded = np.concatenate((h[-m:], h, h[:m]))
    new = np.full(n, np.inf)
    for j in range(2 * m + 1):
        np.subtract(padded[j:j + n], cap[j], out=buffer)
        np.minimum(new, buffer, out=new)
    h = new
    sim_P.append(np.ptp(h))
    sim_rms.append(h.std())
    sim_peak.append(h.max())
sim_P = np.array(sim_P)
derived_P = np.array([height_formula(a, k * g * N) / k
                      for N in range(cycles + 1)])
sim_error = np.max(np.abs(sim_P - derived_P))
assert sim_error < 3e-3     # grid offsets miss the true minimum slightly

R_nm = R / k
N_on = int(R_nm / g)        # last whole cycle before onset
s = np.linspace(0, pi, 20001)
X, Z = ray_profile(s, a, k * g * N_on)
dX = np.diff(X)
Zm = (Z[1:] + Z[:-1]) / 2
mean = np.sum(Zm * dX) / pi
rms_ray = np.sqrt(np.sum((Zm - mean)**2 * dX) / pi) / k
assert abs(rms_ray - sim_rms[N_on]) < 2e-3
assert sim_rms[N_on] < sim_rms[0] - 0.02

d_half = brentq(lambda q: height_formula(a, k * q) / k - A, 1.01 * R_nm, 100)
N_half_sim = int(np.argmax(sim_P <= A))
assert abs(N_half_sim - d_half / g) < 2

# --- neglected effects, sized for the example
extra_peak = g / 2 * np.log(R_nm / g)       # fixed volume, not fixed depth
u = np.linspace(0.01, 2 * pi, 10000)
horizon = np.arctan(np.max(a * (1 - np.cos(u)) / u))
flux = np.cos(horizon)                      # cosine-law flux at valley floor
dose = 5.0                                  # dose in saturation constants
lag = d_half * (1 - (1 - np.exp(-dose * flux)) / (1 - np.exp(-dose)))
density, molar_mass = 3.8, 79.87            # g/cm3 (rough), g/mol
volume = molar_mass / density / const.N_A * 1e21         # nm3 per TiO2
layer = volume**(1 / 3)
blunt = a * layer / 2
noise_site = layer * np.sqrt(d_half / layer)
noise_wave = noise_site * layer / (wavelength / 2)
gamma = 1.0                                 # J/m2, rough
kT = const.k * T
surface_E = gamma * volume * 1e-27 * A * k**2 * 1e9      # J per TiO2
cycle_time = 60.0                           # s
run_time = cycle_time * d_half / g
D_limit = 0.01 * kT / (gamma * (volume * 1e-27)**(4 / 3)
                       * (k * 1e9)**4 * run_time) * 1e4  # cm2/s
prefactor = 1e-3                            # cm2/s, rough
barrier = kT / const.e * np.log(prefactor / D_limit)

# fourfold anisotropy of the normal etch rate, V = 1 + eps cos(4 phi)
eps = 0.01
def rate_down(p):
    return (1 + eps * np.cos(4 * np.arctan(p))) * np.sqrt(1 + p * p)


s = np.linspace(-1.5, 1.5, 3001)
p = -a * np.sin(s)
q = 1e-3
bend = (rate_down(p + q) - 2 * rate_down(p) + rate_down(p - q)) / q**2
focus = 1 / (bend * a * np.cos(s))
assert np.all(bend > 0) and abs(s[np.argmin(focus)]) < 0.01
onset_ratio = focus.min() * rate_down(0.0) / R
assert abs(onset_ratio / ((1 + eps) / (1 - 15 * eps)) - 1) < 1e-3

print(f"amplitude A = {A:.1f} nm, wavelength = {wavelength:.1f} nm")
print(f"etch per cycle = {g:.3f} nm, temperature = {T:.0f} K")
print(f"wavenumber k = {k:.4f} 1/nm, largest slope A k = {a:.4f}")
print(f"onset recession 1/(A k^2) = {R_nm:.3f} nm = {R_nm/g:.1f} cycles")
print(f"measured exponent of profile at onset = {exponent:.3f}")
print(f"sharpest corner at {d_sharp/k:.2f} nm = {d_sharp/k/g:.0f} cycles")
print(f"side angle of sharpest corner = {np.degrees(np.arctan(a)):.1f} deg")
print(f"height halved at {d_half:.2f} nm = {d_half/g:.1f} cycles")
print(f"first simulated cycle with height halved = {N_half_sim}")
print("columns: cycle; recession, peak z, valley z, P derived,")
print("  P simulated, rms simulated (all nm); theta (rad); side angle (deg)")
for N in (0, 50, N_on, 120, 200, 300, 400):
    t = corner_theta(a, k * g * N)
    angle = np.degrees(np.arctan(a * np.sin(t)))
    valley = -A - g * N
    print(f"{N:4d} {g*N:6.2f} {valley+derived_P[N]:8.3f} {valley:8.3f} "
          f"{derived_P[N]:6.3f} {sim_P[N]:6.3f} {sim_rms[N]:6.3f} "
          f"{t:6.3f} {angle:5.1f}")
print(f"largest height difference, 400 cycles = {sim_error:.1e} nm")
print(f"largest dimensionless height error, direct test = {worst:.1e}")
print(f"rms at cycle {N_on} / initial rms = {sim_rms[N_on]/sim_rms[0]:.3f}")
print(f"small-slope rms ratio at onset = {np.sqrt(13/16):.3f}")
print(f"late law wavelength^2/(8 d) at 400 cycles = "
      f"{wavelength**2/(8*g*400):.3f} nm")
print("neglected effects:")
print(f"fixed volume per cycle, extra peak loss (overestimate) = {extra_peak:.3f} nm")
print(f"valley flux / open flux = {flux:.3f}")
print(f"valley lag if initial flux persists, dose of {dose:.0f} constants = {lag:.3f} nm")
print(f"TiO2 density (rough) = {density:.1f} g/cm3")
print(f"volume per TiO2 = {volume:.4f} nm3, layer = {layer:.3f} nm")
print(f"atomic blunting of corner = {blunt:.3f} nm")
print(f"random removal, independent columns = {noise_site:.2f} nm")
print(f"same, averaged over half-wavelength square = {noise_wave:.3f} nm")
print(f"surface energy (rough) = {gamma:.1f} J/m2")
print(f"curvature energy per TiO2 at initial peak = "
      f"{surface_E/const.e:.4f} eV")
print(f"curvature energy / thermal energy = {surface_E/kT:.2f}")
print(f"cycle time = {cycle_time:.0f} s, run to half height = "
      f"{run_time/3600:.2f} h")
print(f"surface diffusivity for 1 percent decay of a gentle sinusoid without etching = {D_limit:.1e} cm2/s")
print(f"diffusion prefactor (rough) = {prefactor:.0e} cm2/s")
print(f"barrier giving that diffusivity = {barrier:.2f} eV")
print(f"rate anisotropy = {100*eps:.0f} percent, fourfold")
print(f"onset depth with anisotropy / without = {onset_ratio:.3f}")
print("every check passed")
```

Output:

```
amplitude A = 2.0 nm, wavelength = 20.0 nm
etch per cycle = 0.060 nm, temperature = 443 K
wavenumber k = 0.3142 1/nm, largest slope A k = 0.6283
onset recession 1/(A k^2) = 5.066 nm = 84.4 cycles
measured exponent of profile at onset = 1.333
sharpest corner at 9.40 nm = 157 cycles
side angle of sharpest corner = 32.1 deg
height halved at 20.51 nm = 341.8 cycles
first simulated cycle with height halved = 342
columns: cycle; recession, peak z, valley z, P derived,
  P simulated, rms simulated (all nm); theta (rad); side angle (deg)
   0   0.00    2.000   -2.000  4.000  4.000  1.414  0.000   0.0
  50   3.00   -1.000   -5.000  4.000  4.000  1.375  0.000   0.0
  84   5.04   -3.040   -7.040  4.000  4.000  1.299  0.000   0.0
 120   7.20   -5.384   -9.200  3.816  3.816  1.176  1.109  29.4
 200  12.00  -11.011  -14.000  2.989  2.989  0.892  1.918  30.6
 300  18.00  -17.778  -20.000  2.222  2.223  0.661  2.335  24.4
 400  24.00  -24.246  -26.000  1.754  1.754  0.522  2.537  19.7
largest height difference, 400 cycles = 9.8e-04 nm
largest dimensionless height error, direct test = 3.7e-10
rms at cycle 84 / initial rms = 0.919
small-slope rms ratio at onset = 0.901
late law wavelength^2/(8 d) at 400 cycles = 2.083 nm
neglected effects:
fixed volume per cycle, extra peak loss (overestimate) = 0.133 nm
valley flux / open flux = 0.910
valley lag if initial flux persists, dose of 5 constants = 0.079 nm
TiO2 density (rough) = 3.8 g/cm3
volume per TiO2 = 0.0349 nm3, layer = 0.327 nm
atomic blunting of corner = 0.103 nm
random removal, independent columns = 2.59 nm
same, averaged over half-wavelength square = 0.085 nm
surface energy (rough) = 1.0 J/m2
curvature energy per TiO2 at initial peak = 0.0430 eV
curvature energy / thermal energy = 1.13
cycle time = 60 s, run to half height = 5.70 h
surface diffusivity for 1 percent decay of a gentle sinusoid without etching = 2.7e-19 cm2/s
diffusion prefactor (rough) = 1e-03 cm2/s
barrier giving that diffusivity = 1.37 eV
rate anisotropy = 1 percent, fourfold
onset depth with anisotropy / without = 1.188
every check passed
```
